Dear Marta,

A metal line with one warm end develops a voltage whose sign and size depend on how the conductivity varies with electron energy. The six problems below derive that relation and apply it to a palladium line in which s electrons scatter into a falling d density of states.

**Conventions.** The elementary charge is $e>0$, and electrons carry $q=-e$. The chemical potential $\mu$ and the energy $E$ are counted from the bottom of the s band. The field that a voltmeter integrates is $\mathcal E^*=\mathcal E+\mu'/e$, where a prime on $\mu$ or $T$ means $d/dx$. The thermopower is $S=\mathcal E^*/T'$ at zero current, so that

$$V_\text{hot}-V_\text{cold}=-\int_{T_\text{cold}}^{T_\text{hot}} S\,dT .$$

I treat the diffusion part alone: the phonons are taken to be in local equilibrium.

## Problem 1. Which electrons make the voltage?

Take an isotropic band with elastic scattering and a relaxation time $\tau(E)$. Find $S$ to first order in the field and the gradients.

**Solution.** The local Fermi function $f_0$ depends on $(E-\mu)/k_BT$, so

$$\frac{\partial f_0}{\partial x}=\left(-\frac{\partial f_0}{\partial E}\right)\left[\mu'+\frac{E-\mu}{T}\,T'\right].$$

The force $-e\mathcal E$ contributes $e\mathcal E\,v_x(-\partial f_0/\partial E)$ to the drift side of the stationary Boltzmann equation. Setting the sum equal to $-\delta f/\tau$ gives

$$\delta f=-\tau v_x\left(-\frac{\partial f_0}{\partial E}\right)\left[e\mathcal E^*+\frac{E-\mu}{T}\,T'\right].$$

Multiply by $-ev_x$ and sum over states. Let $g(E)$ be the density of states per volume, both spins included. The average of $v_x^2$ over directions is $v^2/3$, hence

$$J=\int \sigma(E)\left(-\frac{\partial f_0}{\partial E}\right)\left[\mathcal E^*+\frac{E-\mu}{eT}\,T'\right]dE,\qquad \sigma(E)=\frac{e^2}{3}\,g\,v^2\tau .$$

Setting $J=0$ yields

$$S=-\frac{\langle E-\mu\rangle}{eT},\qquad \langle A\rangle=\frac{\int A\,\sigma\,(-\partial f_0/\partial E)\,dE}{\int \sigma\,(-\partial f_0/\partial E)\,dE}.$$

So $S$ is the mean energy of the conducting electrons, measured from $\mu$, divided by $qT$. If the electrons above $\mu$ conduct better than those below, $S$ is negative.

For a parabolic band of mass $m$, $g=(2m)^{3/2}E^{1/2}/(2\pi^2\hbar^3)$ and $v^2=2E/m$. Then $\sigma(E)=e^2n(E)\tau(E)/m$, where $n(E)=(2mE)^{3/2}/(3\pi^2\hbar^3)$ is the number of states per volume below $E$. This gives $\sigma(E)\propto E^{3/2}\tau(E)$.

## Problem 2. How wide is the thermal window?

With $x=(E-\mu)/k_BT$, find the moments of order 0, 1 and 2 of the weight $-\partial f_0/\partial E$. Assume $\mu\gg k_BT$, so that the lower limit may be moved to $-\infty$.

**Solution.** In the variable $x$ the weight is

$$w(x)=\frac{1}{4\cosh^2(x/2)}=\frac{e^{-x}}{(1+e^{-x})^2}.$$

It integrates to 1, because $f_0$ falls from 1 to 0. It is even, so the first moment vanishes. For $x>0$ expand $w=\sum_{n\ge1}(-1)^{n+1}n\,e^{-nx}$ and use $\int_0^\infty x^2e^{-nx}dx=2/n^3$:

$$\int_{-\infty}^{\infty}x^2w\,dx=4\sum_{n\ge1}\frac{(-1)^{n+1}}{n^2}=4\cdot\frac{\pi^2}{12}=\frac{\pi^2}{3}.$$

## Problem 3. The Mott formula

Let $\sigma(E)$ be smooth around $\mu$, vary on an energy scale much larger than $k_BT$, and grow no faster than a power of $E$ far away. Find $S$ to leading order. Then test the condition on $\sigma\propto e^{E/W}$, a case whose integrals converge for $k_BT<W$.

**Solution.** Expand $\sigma(E)$ about $\mu$. In the numerator of $\langle E-\mu\rangle$ the constant term drops out by parity, and the linear term gives $(\pi^2/3)(k_BT)^2\,d\sigma/dE$. The denominator is $\sigma(\mu)$ to leading order. Therefore

$$\boxed{S=\frac{\pi^2k_B^2T}{3q}\left.\frac{d\ln\sigma(E)}{dE}\right|_{\mu},\qquad q=-e.}$$

By the same parity, the next terms in the numerator and the denominator are smaller by two powers of $k_BT$.

For the exponential, set $t=k_BT/W$ and integrate over all $x$. The substitution $s=1/(1+e^{-x})$ has $ds=w\,dx$ and turns the denominator into a beta function:

$$\int e^{tx}w\,dx=\int_0^1 s^{t}(1-s)^{-t}ds=\frac{\pi t}{\sin\pi t}.$$

The logarithmic derivative with respect to $t$ is the mean of $x$, so

$$S=-\frac{k_B}{e}\left(\frac1t-\pi\cot\pi t\right)=-\frac{k_B}{e}\,\frac{\pi^2t}{3}\left(1+\frac{\pi^2t^2}{15}+\dots\right).$$

The prefactor is the Mott value, since here $d\ln\sigma/dE=1/W$. At $t=$ 0.1 the full magnitude exceeds it by 0.66 %.

## Problem 4. A parabolic band with a power law

Let $\tau\propto E^r$ in a parabolic band. Find $S$, and evaluate it for scattering within the band with a constant squared matrix element.

**Solution.** Problem 1 gives $\sigma\propto E^{r+3/2}$, so $d\ln\sigma/dE=(r+3/2)/E$. To leading order $\mu$ may be replaced by the Fermi energy $E_F$:

$$S=\frac{\pi^2k_B^2T}{3qE_F}\left(r+\frac32\right).$$

With a constant squared matrix element, the golden rule makes the rate proportional to the density of final states. That density grows as $E^{1/2}$, so $r=-1/2$ and the bracket equals 1. For an assumed $\mu=$ 6 eV and $T=$ 300 K, the model gives $S=$ −1.22 µV/K.

## Problem 5. A second exit: the d band

Now let the s electrons scatter elastically into s states and d states. Take both processes as isotropic, with constant squared matrix elements, and let the d electrons carry no current. The d density of states falls towards a band top $E_t$ as $N_d\propto(E_t-E)^{1/2}$. Find $S$ in terms of $\Delta=E_t-\mu>0$ and the share $p$ of the scattering rate at $\mu$ that leads into d states.

**Solution.** For isotropic scattering the in-scattering terms sum to zero, because $\delta f$ is odd in the wavevector. The relaxation rate is therefore the total exit rate:

$$\frac1{\tau(E)}=\frac1{\tau(\mu)}\left[(1-p)\sqrt{\frac{E}{\mu}}+p\sqrt{\frac{E_t-E}{\Delta}}\,\right],\qquad E\le E_t .$$

Above $E_t$ the second term is zero. At $\mu$ the square bracket equals 1, so its derivative is already the logarithmic one:

$$\left.\frac{d\ln(1/\tau)}{dE}\right|_\mu=\frac{1-p}{2\mu}-\frac{p}{2\Delta}.$$

Subtract this from $3/(2\mu)$, the contribution of the factor $E^{3/2}$:

$$\left.\frac{d\ln\sigma}{dE}\right|_\mu=\frac{2+p}{2\mu}+\frac{p}{2\Delta},\qquad S=-\frac{\pi^2k_B^2T}{6e}\left[\frac{2+p}{\mu}+\frac p\Delta\right].$$

At $p=0$ this returns the result of Problem 4 for $r=-1/2$. For $p>0$ the falling d density makes $S$ more negative: an electron slightly above $\mu$ finds fewer d states to scatter into, lives longer and conducts better.

## Problem 6. The palladium line

Model a palladium contact line by Problem 5. Keep $\mu=$ 6 eV, and take the further assumed parameters $\Delta=$ 0.4 eV and $p=$ 0.8. All three stay fixed as $T$ changes.

1. Find $S$ at 300 K and at 75 K, and compare it with the full average of Problem 1.
2. Find the line's own contribution to the voltage for a temperature difference of 10 K centred on 300 K.
3. Find the sign of $S$ if the d density rose at $\mu$ with the same logarithmic slope.

**Solution.** (1) At 300 K, $k_BT$ is 25.9 meV, to be compared with $\Delta=$ 400 meV. For the full average I insert $\sigma(E)\propto E^{3/2}\tau(E)$ from Problem 5 and integrate numerically over energies within 40 $k_BT$ of $\mu$.

| $T$ (K) | Mott formula (µV/K) | Full average (µV/K) | Excess in magnitude (%) |
|---|---|---|---|
| 75 | −2.26 | −2.26 | 0.13 |
| 300 | −9.04 | −9.25 | 2.4 |

The excess shrinks on cooling, in line with the higher-order terms of Problem 3. In the Mott value at 300 K, the term $p/\Delta$ supplies 81 % of $S$. The slope of the d density thus outweighs everything that the s band contributes.

(2) With fixed parameters the formula makes $S$ proportional to $T$. Its average over the line is then its value at the mean temperature, and

$$V_\text{hot}-V_\text{cold}=-S\,\Delta T ,$$

which is 90.4 µV in the Mott approximation. The hot end is positive.

(3) For a rising density, $d\ln N_d/dE=+1/(2\Delta)$, and the d term changes sign:

$$S=-\frac{\pi^2k_B^2T}{6e}\left[\frac{2+p}{\mu}-\frac p\Delta\right].$$

Here $p/\Delta$ exceeds $(2+p)/\mu$, so $S$ becomes positive, 5.62 µV/K at 300 K. The carriers are still electrons. In this model, then, the sign of the thermopower reports the slope of the d density at $\mu$, and the sign of the carriers' charge alone does not fix it.

These values belong to the model with its assumed parameters. For your own line, replace $\mu$, $\Delta$ and $p$ in the formula of Problem 5.